# Gaussian Isokinetic Dynamics and the Canonical Distribution of Configurations

## Two temperatures from one simulation

Three particles repel one another in a periodic box. Their total momentum is zero and their kinetic energy is held at $K_0=0.0025$ hartree. Zero total momentum alone leaves six independent momentum components, so the equipartition estimate of the thermal energy, which ignores that $K$ is fixed as well, is $2K_0/6=0.000833$ hartree. A thermometer built from the forces and positions reads $0.001004$ hartree instead, with a standard error of $0.000005$ hartree. The ratio is close to $6/5$.

The difference comes from the constraint on the kinetic energy. The derivation below shows that the configurations belong to $kT=2K_0/5$, here $0.001$ hartree.

## Setting and count of degrees of freedom

The nuclei are classical. The potential energy $U(x)$ is smooth and does not depend explicitly on time. In first-principles dynamics it is the electronic ground-state energy, including the nuclear repulsion, at fixed nuclei. That energy is smooth only away from configurations where the two lowest electronic states become degenerate. At such a point, for example equilateral H$_3$, its slope jumps and the force is not defined, so smoothness is an assumption about the region the nuclei visit. The forces must be its gradient, $F_i=-\partial U/\partial x_i$. The configuration integral of $e^{-U/kT}$ must be finite, as it is in a periodic cell or for a suitable confining potential.

The index $i$ labels Cartesian components, with mass $m_i$, velocity $v_i$, acceleration $a_i$ and momentum $p_i=m_iv_i$. The kinetic energy is

$$K=\sum_i\frac{m_iv_i^2}{2}=\sum_i\frac{p_i^2}{2m_i}>0 .$$

The number $N_f$ counts independent momentum components **before** $K$ is fixed. At first no condition is placed on the total momentum, so $N$ particles in three dimensions have $N_f=3N$. The case of zero total momentum follows later.

## The equations from least constraint

Fixing $K$ restricts the accelerations, because

$$0=\frac{dK}{dt}=\sum_i m_iv_ia_i. \tag{1}$$

This condition involves velocities and cannot be replaced by a condition on positions alone. Gauss's principle is adopted as the rule that selects the motion: at given positions and velocities, the accelerations minimize

$$G=\frac12\sum_i m_i\left(a_i-\frac{F_i}{m_i}\right)^2$$

subject to (1). Without the constraint, the minimum is Newton's law.

Add $\alpha\sum_i m_iv_ia_i$ to $G$, where $\alpha$ is a multiplier, and differentiate with respect to $a_i$:

$$m_ia_i-F_i+\alpha m_iv_i=0,\qquad a_i=\frac{F_i}{m_i}-\alpha v_i. \tag{2}$$

Inserting (2) in (1) gives $\sum_iF_iv_i-\alpha\sum_im_iv_i^2=0$. The last sum is $2K$, so

$$\alpha=\frac{\sum_iF_iv_i}{2K}. \tag{3}$$

To see that this is the minimum, let $a_i+b_i$ be any other allowed acceleration. Both choices satisfy (1), hence $\sum_im_iv_ib_i=0$. Then

$$G(a+b)-G(a)=\sum_i m_ib_i\left(a_i-\frac{F_i}{m_i}\right)+\frac12\sum_i m_ib_i^2 .$$

By (2) the bracket is $-\alpha v_i$, so the first sum vanishes. The second is positive unless every $b_i$ is zero. The minimum is therefore unique.

The isokinetic equations are

$$\dot x_i=\frac{p_i}{m_i},\qquad \dot p_i=F_i-\alpha p_i. \tag{4}$$

The coefficient $\alpha$ can have either sign. Since $F_i=-\partial U/\partial x_i$,

$$\frac{dU}{dt}=\sum_i\frac{\partial U}{\partial x_i}v_i=-\sum_iF_iv_i=-2K\alpha. \tag{5}$$

When the potential energy falls, $\alpha>0$ and the thermostat removes the energy that would have become kinetic. When it rises, $\alpha<0$ and the thermostat supplies energy. The total energy $K+U$ thus changes with $U$.

## How phase-space volume changes

The divergence of the flow (4) is the relative rate of change of a small phase-space volume. The position equations contribute nothing, because $p_i/m_i$ does not depend on $x_i$. The momentum equations give

$$\Lambda=\sum_i\frac{\partial}{\partial p_i}(F_i-\alpha p_i)
=-N_f\alpha-\sum_ip_i\frac{\partial\alpha}{\partial p_i}. \tag{6}$$

For the last sum, write $\alpha$ as a function of the momenta:

$$\alpha(x,p)=\frac{\sum_jF_jp_j/m_j}{\sum_jp_j^2/m_j}.$$

Multiplying all momenta by $s$ multiplies the numerator by $s$ and the denominator by $s^2$, so $\alpha(x,sp)=\alpha(x,p)/s$. Differentiation with respect to $s$ at $s=1$ gives $\sum_ip_i\,\partial\alpha/\partial p_i=-\alpha$. Therefore

$$\Lambda=-N_f\alpha+\alpha=-(N_f-1)\alpha. \tag{7}$$

This is the origin of the number $N_f-1$.

One may instead put the constant $K_0$ in the denominator from the start. The motion on the shell $K=K_0$ is the same, but the flow off the shell is different. The coefficient $\alpha_0=\sum_jF_jv_j/(2K_0)$ is linear in the momenta, so $\sum_ip_i\,\partial\alpha_0/\partial p_i=+\alpha_0$ and the divergence is $-(N_f+1)\alpha_0$. For this flow

$$\frac{dK}{dt}=\sum_iF_iv_i-2K\alpha_0=2\alpha_0(K_0-K).$$

A small distance $K-K_0$ from the shell thus changes at relative rate $-2\alpha_0$. The volume of a thin layer is its thickness in $K$ times the measure on the shell. Subtracting the thickness rate leaves $-(N_f+1)\alpha_0+2\alpha_0=-(N_f-1)\alpha_0$ for the shell itself. Both descriptions agree, provided that the change of thickness is counted.

## The invariant density

Let $f(x,p,t)$ be the phase-space density. Conservation of probability reads

$$\frac{\partial f}{\partial t}+\sum_i\left[\frac{\partial(f\dot x_i)}{\partial x_i}+\frac{\partial(f\dot p_i)}{\partial p_i}\right]=0.$$

Expanding the products separates the derivative along the motion from the divergence:

$$\frac{df}{dt}=-f\Lambda=(N_f-1)\alpha f. \tag{8}$$

From (5), $\alpha=-(dU/dt)/(2K)$. Since $K$ is constant along a trajectory,

$$\frac{d\ln f}{dt}=-\frac{N_f-1}{2K}\frac{dU}{dt}
=\frac{d}{dt}\left[-\frac{(N_f-1)U}{2K}\right].$$

This suggests the time-independent density

$$f(x,p)=h(K)\exp\left[-\frac{(N_f-1)U}{2K}\right], \tag{9}$$

with any non-negative smooth function $h$. Along the flow $h(K)$ is constant and the exponential changes at the rate required by (8), so (9) is stationary. Letting $h$ become a narrow peak at $K_0$ gives

$$f(x,p)\propto\delta(K-K_0)\exp\left[-\frac{(N_f-1)U(x)}{2K_0}\right]. \tag{10}$$

The same result can be read as a statement about volumes. If $J$ is the factor by which a small volume has changed after a finite time, then $d\ln J/dt=\Lambda$. Equations (5) and (7) give

$$\ln J=\frac{(N_f-1)\,\Delta U}{2K_0}, \tag{11}$$

where $\Delta U$ is the change of potential energy along the trajectory. Volume shrinks on the way to low $U$, and the density rises there in the same proportion.

## Configurations are canonical, momenta are not

The density of positions follows by integrating (10) over the momenta. Put $p_i=\sqrt{m_i}\,w_i$, so that $K=|w|^2/2$. With $r=|w|$ and $S$ the area of the unit sphere in $N_f\ge2$ dimensions,

$$\int d^{N_f}p\;\delta(K-K_0)
=\left(\prod_i\sqrt{m_i}\right)S\int_0^\infty dr\,r^{N_f-1}\delta\left(\frac{r^2}{2}-K_0\right).$$

The derivative of $r^2/2$ is $r$, so the radial integral equals $r^{N_f-2}$ at $r=\sqrt{2K_0}$. The result is finite, positive and independent of $x$. Hence

$$\rho(x)\propto\exp\left[-\frac{(N_f-1)U(x)}{2K_0}\right]. \tag{12}$$

The canonical density is proportional to $e^{-U/kT}$. If $U$ is not constant, the two agree for all $x$ when, and only when, their coefficients of $U$ agree:

$$\boxed{K_0=\frac{N_f-1}{2}\,kT.} \tag{13}$$

The momenta do not have their canonical distribution, since $K$ does not fluctuate. By the symmetry of the sphere $|w|^2=2K_0$, each component has

$$\langle w_i^2\rangle=\frac{2K_0}{N_f}=\frac{N_f-1}{N_f}kT .$$

This is the low kinetic estimate seen at the start. There the total momentum is zero, and the equal share belongs to the six independent components introduced below; a Cartesian component of a particle of mass $m_i$ has the smaller value $(2K_0/N_f)(1-m_i/M)$, with $M$ the total mass. If one sets $K_0=N_fkT/2$ instead, (12) describes configurations at the higher temperature $N_fT/(N_f-1)$. The relative excess is $1/(N_f-1)$, which is small for a large system and $20\%$ for $N_f=6$.

## Zero total momentum

Suppose that $U$ depends only on the relative positions of the particles, as in a periodic cell with no external potential and no fixed atoms. Then $U$ is unchanged when all particles are shifted together, so the forces sum to zero. Summing (4) over the particles, for each axis, gives

$$\frac{dP}{dt}=-\alpha P. \tag{14}$$

The value $P=0$ is preserved. A nonzero $P$ changes whenever $\alpha\ne0$, but not freely. By (5), $\alpha=-(dU/dt)/(2K_0)$, so (14) gives $d[Pe^{-U/2K_0}]/dt=0$ for each axis. A single trajectory with nonzero $P$ keeps these three quantities fixed and cannot visit the whole shell $K=K_0$. The density (10) with $N_f=3N$ then describes an ensemble spread over their values, and the time averages of one such run need not agree with it.

To count correctly at $P=0$, use mass-weighted variables $y_i=\sqrt{m_i}x_i$, $w_i=\sqrt{m_i}v_i$ and $f_i=F_i/\sqrt{m_i}$, where $f_i$ now denotes a force. For each axis, $P=\sum_i\sqrt{m_i}w_i=0$ says that $w$ is orthogonal to a fixed vector with components $\sqrt{m_i}$. The force is orthogonal to the same vector, because $\sum_i\sqrt{m_i}f_i=\sum_iF_i=0$.

Choose an orthonormal basis of the remaining $3N-3$ directions, labelled by $a$. Orthogonal projection of the equations of motion gives

$$\dot y_a=w_a,\qquad \dot w_a=f_a-\alpha w_a,\qquad
\alpha=\frac{\sum_af_aw_a}{\sum_aw_a^2},\qquad f_a=-\frac{\partial U}{\partial y_a}.$$

These have the form (4) with unit masses. The whole derivation applies with $N_f=3N-3$, and (13) becomes $K_0=(3N-4)kT/2$. The internal coordinates are linear in the relative displacements, with a constant Jacobian, so the relative displacements have the canonical density too.

## A thermometer for configurations

Let $\beta=1/kT$. In a periodic cell the integral of a derivative of a periodic function vanishes. Therefore

$$0=\int dx\sum_i\frac{\partial}{\partial x_i}\left(e^{-\beta U}\frac{\partial U}{\partial x_i}\right)
=\int dx\,e^{-\beta U}\left(\nabla^2U-\beta|\nabla U|^2\right).$$

Dividing by the configuration integral and solving for $1/\beta$ gives

$$kT=\frac{\langle|\nabla U|^2\rangle}{\langle\nabla^2U\rangle}. \tag{15}$$

No momentum enters. When $U$ depends on relative positions alone, so do the quantities averaged, and fixing the centre of mass does not alter the averages.

## A time step that keeps the kinetic energy

The motion can be split into a drift at constant velocity and a turn of the velocity at constant force. The turn has a closed solution. Write $w=\sqrt{2K_0}\,e$ with $|e|=1$, and $f=|f|n$ with $|n|=1$. With the reduced time $\varphi=|f|t/\sqrt{2K_0}$, the momentum equation becomes

$$\frac{de}{d\varphi}=n-(n\cdot e)e. \tag{16}$$

Set $e=q/D$, where the vector $q$ and the number $D$ obey

$$q'=nD,\qquad D'=n\cdot q,\qquad q(0)=e_0,\quad D(0)=1.$$

Then $e'=q'/D-qD'/D^2=n-(n\cdot e)e$, as required. Since $n\cdot n=1$, $D''=n\cdot q'=D$. With $c=n\cdot e_0=D'(0)$,

$$D=\cosh\varphi+c\sinh\varphi,\qquad
q=e_0+n\int_0^\varphi D\,d\varphi',$$

and hence

$$e(\varphi)=\frac{e_0+n[\sinh\varphi+c(\cosh\varphi-1)]}{\cosh\varphi+c\sinh\varphi}. \tag{17}$$

Because $|c|\le1$, the denominator is at least $e^{-\varphi}$ for $\varphi\ge0$, where this $e$ is the base of natural logarithms. It cannot vanish. If $f=0$, the velocity is unchanged.

One step is half a drift, a full turn with the force at the new positions, and another half drift. Neither part changes $K$, apart from rounding. The sequence is symmetric in time, so its accumulated error over a fixed time is of second order in the step for smooth forces. The sampled positions still carry a time-step error, even though $K$ does not drift.

## Worked example

The particles have masses $20000$, $30000$ and $40000$ electron masses in a cube of side $L=10$ bohr. Each pair with displacement $d$ has energy

$$u(d)=A\exp\left[\kappa\left(\sum_{\mu=x,y,z}\cos\frac{2\pi d_\mu}{L}-3\right)\right],$$

with $A=0.006$ hartree and $\kappa=1$. The target is $kT=0.001$ hartree, or $315.78$ K. With $P=0$,

$$N_f=3\times3-3=6,\qquad K_0=\frac{5\times0.001}{2}=0.0025\ \text{hartree}.$$

**Volume change.** One trajectory starts with the particles close together and moving mostly apart. After $6000$ atomic time units its potential energy has changed by $-0.00399286$ hartree. Equation (11) predicts

$$\ln J=\frac{5\times(-0.00399286)}{2\times0.0025}=-3.99286 .$$

The determinant obtained from neighbouring trajectories gives the same value to these digits. The phase-space volume has shrunk to about $0.018$ of its initial size.

**Exact averages.** Let $b(d)=e^{-u(d)/kT}$. For a fixed displacement $d$ between particles 1 and 2, integration over the position $r$ of particle 3 relative to particle 1 gives the unnormalized density

$$g(d)=b(d)\int dr\,b(r)\,b(r-d).$$

The integral is a periodic convolution, because $b$ is even, and is evaluated on a grid by Fourier transforms. All pairs have the same potential, so $\langle U\rangle=3\langle u(d)\rangle$. The masses play no part.

**Sampling.** A thousand independent replicas start from uniformly random positions, which is not the target distribution. Each makes $6000$ steps of $200$ atomic time units. The first $1000$ steps are discarded, and every tenth later step is used, giving $5000/10=500$ samples per replica. A control run has $K_0=6kT/2=0.003$ hartree and should sample $6kT/5=0.0012$ hartree.

Energies below are in millihartree. The pair cosine is $\cos(2\pi d_\mu/L)$ averaged over pairs and axes. Parentheses hold one standard error, obtained from the spread among replicas.

| Quantity | Predicted | Sampled |
|---|---:|---:|
| $\langle U\rangle$, $K_0=5kT/2$ | 0.9697 | 0.9711 (0.0020) |
| $kT$ from (15) | 1.0000 | 1.0040 (0.0051) |
| Pair cosine | −0.1410 | −0.1406 (0.0007) |
| $\langle U\rangle$, control | 1.0332 | 1.0345 (0.0025) |
| $kT$ from (15), control | 1.2000 | 1.2044 (0.0071) |
| Pair cosine, control | −0.1269 | −0.1263 (0.0009) |

Every sampled value lies within one standard error of its prediction. If the count were $N_f$ instead of $N_f-1$, the control run would sample $kT=0.001$ hartree and give $\langle U\rangle=0.9697$. Its sampled value, $1.0345$, lies about $26$ standard errors away, so the data distinguish $N_f-1$ from $N_f$. The numerical check also compares (2), (7) and (17) with independent calculations.

## What invariance does not guarantee

Equation (10) is an invariant density: an ensemble that starts with it keeps it. For a single trajectory to yield the same averages, the motion must also be ergodic with respect to this density. That is an additional assumption. The agreement above supports adequate sampling in this model for the quantities measured, but does not prove ergodicity.

A symmetric start shows how sampling can fail. Place the three particles on a line parallel to the $x$ axis with all velocities along it. The transverse pair forces contain $\sin0=0$, so the particles never leave the line. In the numerical check their transverse coordinates remain zero. The canonical density gives this line zero total probability, yet the trajectory sees nothing else.

The case $N_f=1$ fails differently. Then $\alpha=Fv/(mv^2)=F/(mv)$, and (2) gives $a=F/m-F/m=0$. The particle moves at constant velocity whatever the potential. Equation (13) would demand $K_0=0$ for every temperature, so no positive temperature can be set.

The derivation also needs forces that are the gradient of $U$. If incomplete electronic convergence adds an error $\delta F_i$, then (3) still fixes $K$, but (5) becomes

$$\frac{dU}{dt}=-2K\alpha+\sum_i\delta F_i\,v_i .$$

The step from (8) to (10) no longer follows. A constant kinetic energy is therefore no evidence that the forces are accurate enough for canonical sampling.

Finally, (13) concerns averages over configurations. The term $-\alpha v_i$ alters the motion itself, so the result does not establish that time correlations equal those of Newtonian dynamics.

## Calculated quantities

```
Masses (electron masses): 20000.0 30000.0 40000.0
Box length: 10.0 bohr
Pair-potential height: 0.0060 hartree
Pair-potential sharpness: 1.0 (dimensionless)
Target kT: 0.001000 hartree
Target temperature: 315.78 K
Nf: 6 (dimensionless)
Fixed kinetic energy K0: 0.002500 hartree
Kinetic estimate 2K0/Nf: 8.333333e-04 hartree
Test-state alpha: 2.740807e-04 inverse atomic time
Least-constraint relative error: 2.4e-15
Divergence/alpha, P=0: -5.000000
Divergence/alpha, all 9 momenta: -8.000000
Divergence/alpha, frozen K0: -7.000000
Shell-normal rate/alpha, frozen K0: -2.000000
Jacobian test duration: 6000 atomic time units
Potential-energy change: -0.00399286 hartree
ln Jacobian from trajectories: -3.9928559
(Nf-1) Delta U/(2K0): -3.9928559
Constant-force turn, largest error: 6.6e-14
Replicas: 1000
Steps per replica: 6000; discarded: 1000
Time step: 200 atomic time units
Sampling interval: 10 steps
Correct K0: exact mean U = 0.0009697 hartree
Correct K0: sampled mean U = 0.0009711 hartree
Correct K0: standard error of U = 0.0000020 hartree
Correct K0: predicted configurational kT = 0.0010000 hartree
Correct K0: sampled configurational kT = 0.0010040 hartree
Correct K0: standard error of kT = 0.0000051 hartree
Correct K0: exact mean pair cosine = -0.14103
Correct K0: sampled mean pair cosine = -0.14060
Correct K0: standard error of cosine = 0.00071
Correct K0: largest relative K drift = 1.0e-13
Control K0=Nf kT/2: exact mean U = 0.0010332 hartree
Control K0=Nf kT/2: sampled mean U = 0.0010345 hartree
Control K0=Nf kT/2: standard error of U = 0.0000025 hartree
Control K0=Nf kT/2: predicted configurational kT = 0.0012000 hartree
Control K0=Nf kT/2: sampled configurational kT = 0.0012044 hartree
Control K0=Nf kT/2: standard error of kT = 0.0000071 hartree
Control K0=Nf kT/2: exact mean pair cosine = -0.12686
Control K0=Nf kT/2: sampled mean pair cosine = -0.12629
Control K0=Nf kT/2: standard error of cosine = 0.00085
Control K0=Nf kT/2: largest relative K drift = 1.2e-13
Collinear start, largest transverse position: 0.0e+00 bohr
```
